A film of an antiferromagnetic ferroelectric sits between short-circuited electrodes. A magnetic field is applied in the plane, the spins cant a little further, the ions and the film thickness readjust, and charge flows in the external circuit. The charge per area and per unit field is the static magnetoelectric susceptibility α. All its ingredients are second derivatives of the energy of one cell, so α should follow from one linear solve. The matrix to be inverted is singular, however, because moving the whole crystal costs no energy. This note shows how to remove that motion, when the result is independent of the way it is removed, and what happens with imperfect data.

**1. Variables and conventions**

Let u hold the sublattice displacements of a periodic cell (3N numbers for N atoms), η the free strains and θ a spin angle. The reference is a stable state with zero force, stress and spin torque at zero field.

The displacements are reduced (fractional) coordinates multiplied by the reference cell lengths. E is the voltage divided by the reference thickness, and P is the electrode charge per reference area. The reason is that a charge q crossing a fraction s of the gap transfers charge qs, whatever the thickness. With reference thickness c, area A, Ω = cA and u = cs, the transferred charge per area is Σqu/Ω and the field energy is −EΣqu. No separate term from stretching a polar cell is then needed.

The magnetic field enters as B = μ0H, which is H expressed in tesla; H is the internal field. M is the moment per reference volume. Directions are suppressed below: Z, ζ, e and h have one column per field direction.

Electronic magnetoelectric response at frozen ions and spins adds a separate term to α. It is omitted here.

**2. Eliminating the spins**

Write y = (u, η). Let A be the Hessian, a its column coupling y to θ, and F and F_θ the forces per unit B on y and θ. The terms containing δθ are

½A_θθ δθ² + δθ(aᵀy − F_θB).

For A_θθ > 0 the minimum is at δθ = (F_θB − aᵀy)/A_θθ, where these terms equal

−½(F_θB − aᵀy)²/A_θθ.

Expanding the square, the yy part changes the Hessian and the yB part changes the force:

A_yy → A_yy − aaᵀ/A_θθ
F → F − aF_θ/A_θθ.

The B² part belongs to the magnetic susceptibility. A force F_E per unit E on the spins is taken to be zero here, as in the example. If present, it would change the electric force on y in the same way and would also add μ0F_EF_θ/(ΩA_θθ) directly to α. For several angles, division by A_θθ becomes multiplication by the inverse spin block, which must be positive.

The enthalpy per cell is now

W = ½uᵀKu + uᵀLη + ½ηᵀCη − uᵀ(ZE + ζB) − ηᵀ(eE + hB),

up to terms without u and η. Since the cell moment is −∂W/∂B, ζ = ∂m/∂u with spins relaxed: it is the dynamical magnetic charge, the counterpart of the electric charge Z. Likewise h = ∂m/∂η at fixed u.

**3. Sum rules**

Let the columns of T be the rigid translations. At E = 0 the energy is unchanged by u → u + Tc for any η, θ and B. Differentiating this statement with respect to c, and then to u, η or B, gives

KT = 0, LᵀT = 0, ζᵀT = 0.

Under an electric field a translation changes the dipole by the total charge times c, so neutrality gives ZᵀT = 0. Spin elimination preserves these rules: the torque is also translation invariant, so the u part of a is orthogonal to T and the added terms vanish on T.

**4. Eliminating displacements, then strain**

Choose a matrix Q whose columns, together with those of T, form a basis of all displacements, and write u = Qv + Tc. By the sum rules c drops out of W. With f = ZE + ζB − Lη, stationarity in v reads

QᵀKQ v = Qᵀf,

so, apart from a translation,

u = Gf, G = Q(QᵀKQ)⁻¹Qᵀ.

The inverse exists if K is positive for every motion except translations: vᵀQᵀKQv = 0 would make Qv a translation, which the choice of Q excludes unless v = 0.

At this minimum the u terms equal −½fᵀGf. Expanded,

−½fᵀGf = −½ηᵀLᵀGLη + ηᵀLᵀG(ZE + ζB) − ½(ZE + ζB)ᵀG(ZE + ζB).

Collecting the terms in η gives

Ĉ = C − LᵀGL
ẽ = e − LᵀGZ
h̃ = h − LᵀGζ.

If Ĉ is positive, the strain is η = Ĉ⁻¹(ẽE + h̃B), and it contributes −½(ẽE + h̃B)ᵀĈ⁻¹(ẽE + h̃B). From ΩP = −∂W/∂E and ∂/∂H = μ0∂/∂B,

α = (μ0/Ω)[ZᵀGζ + ẽᵀĈ⁻¹h̃].

The first term is α at clamped strain; the second is added when the strain is free. If Ĉ → ∞ the second vanishes. If Ĉ → 0 while K stays positive, it diverges unless ẽ or h̃ vanishes along the soft strain.

Both P and M come from the same W, so equality of mixed derivatives gives ∂P_i/∂H_j = μ0 ∂M_j/∂E_i. The converse experiment, magnetization induced by voltage, measures the same coefficient.

**5. Which complement?**

Any complement will do if the sum rules hold. Let Tᵀf = 0 and u = Gf. The residual r = Ku − f satisfies Qᵀr = 0 by construction and Tᵀr = 0 by the sum rules. Since Q and T together span the space, r = 0. Two complements therefore give two solutions of Ku = f, which differ by a translation. That difference carries no dipole, moment or strain force, so every product in α is the same.

Pinning one atom is thus as good as projecting orthogonally to T. In mass-weighted coordinates √m u the null vectors are √m T, but the space orthogonal to the unweighted T is also admissible: a null vector √m Tc inside it would require Tᵀ√m Tc = 0, and this matrix is positive definite.

A three-dimensional test used four atoms at random sites, 162 bonds of stiffness exp(−r²) in dimensionless units, six strains and random neutral charges. The α tensor agreed with a conjugate-gradient relaxation, which neither projects nor inverts, to 4×10⁻¹⁶ of its largest component. With masses 1, 3, 7 and 12, both mass-weighted complements agreed to 6×10⁻¹⁶. Adding 0.3 to every displacement force, which breaks neutrality, made these two complements differ by 0.15 of the largest component of the neutral tensor.

**6. Pseudocode**

Input: A, electric and magnetic forces, T, Ω
1. Check that forces, stresses and torques vanish.
2. Eliminate spins; obtain K, L, C, Z, ζ, e, h.
3. Report the norms of KT, LᵀT, ZᵀT, ζᵀT.
4. Q ← orthonormal basis orthogonal to T.
5. Factor QᵀKQ by Cholesky; stop if it fails.
6. Solve with right-hand sides QᵀZ, Qᵀζ, QᵀL; multiply the solutions by Q to get GZ, Gζ, GL.
7. Form Ĉ, ẽ, h̃; factor Ĉ; stop if it fails.
8. Return (μ0/Ω)ZᵀGζ and (μ0/Ω)ẽᵀĈ⁻¹h̃ separately.

For n = 3N the dense factorization costs of order n³ operations and n² storage. The solves involve at most twelve right-hand sides (three electric, three magnetic, six strain), of order n² each. Computing the Hessian is a separate cost.

If KT = 0, one can avoid forming Q. For orthonormal translations t, factor K + sΣttᵀ with s comparable to a typical eigenvalue of K. Its inverse is the orthogonal G plus Σttᵀ/s, and the second part gives zero once the forces have been made orthogonal to t.

**7. Stability and faulty input**

With eigenvectors v_n and eigenvalues k_n of K on the orthogonal complement,

ZᵀGζ = Σ_n (Zᵀv_n)(v_nᵀζ)/k_n.

If one soft mode dominates, a small relative error in its k_n produces the same relative error, with opposite sign, in the clamped α. Projection does not cure this sensitivity, which is physical. A negative k_n means that the reference state is unstable and the formula has no meaning as a static response.

The acoustic error is different. Suppose K is replaced by K + εI while LᵀT = 0 still holds. Each normalized translation t is then an eigenvector of the whole coupled matrix with eigenvalue ε. Unprojected inversion adds

(μ0/Ω) Σ_t (Zᵀt)(tᵀζ)/ε.

For exact charges this is zero; if both charge sums are slightly wrong it can exceed the answer. Orthogonal projection removes it, but leaves the other errors in K, Z and ζ.

**8. Example: a BiFeO₃-like film**

Take a (111)-oriented film with the spin cycloid suppressed. Three rigid sublattices, Bi, Fe and O₃, move along the polar axis with charges 4.5, 3.5 and −8.0 e. In-plane strain is clamped and the thickness strain η is free. Let x_A and x_B be the Bi and Fe offsets from oxygen. The energy per formula unit is

−½a x_A² + ¼b x_A⁴ + ½k(x_B − 0.55x_A)² + ½C₀Ωη² − gηx_A²
− w_J(1 − λη)cos 2θ − w_D(1 + κx_B²)sin 2θ − mB sin θ − EΣqu.

The rough, round parameters are a = 400 eV/nm², b = 130000 eV/nm⁴, k = 1500 eV/nm², g = 500 eV/nm², C₀ = 200 GPa, Ω = 0.062 nm³, w_J = 60 meV, w_D = 1 meV, λ = 3, κ = 200 nm⁻² and m = 4 μ_B. The two spin directions are (sin θ, ±cos θ) in the plane: their scalar product is −cos 2θ, and their cross product is proportional to sin 2θ. The antisymmetric exchange w_D is even in polarization; its sign is tied to a fixed pattern of oxygen rotations that is not a variable here.

The polar state has x_A = 56.74 pm, x_B = 31.21 pm, η = 1.85 % and P = 94.2 μC/cm². The reference lengths and Ω are here those of the cell at η = 0, while the second derivatives are taken at this polar equilibrium. Because the field energy is linear in u, the formulas hold unchanged for deviations from it.

Spin block. The dressed exchange energies are 60(1 − 3×0.01847) = 56.68 meV and 1 + 200×0.031205² = 1.195 meV. Zero torque gives tan 2θ = 1.195/56.68, so θ = 10.54 mrad and the weak moment is 0.042 μ_B per Fe. The spin stiffness is 4(56.68² + 1.195²)^½ = 226.8 meV. The mixed derivatives are

A_Bθ = −4w_Dκx_B cos 2θ = −0.02496 eV/nm
A_ηθ = −2w_Jλ sin 2θ = −0.00759 eV.

Multiplying by −m cos θ/A_θθ gives ζ_B = 0.4403 μ_B/nm and h = 0.1338 μ_B. Bismuth has no magnetic charge and oxygen has −ζ_B.

Displacements. Pin oxygen. The reduced stiffness is K_AA = 1290.70, K_AB = −825.00, K_BB = 1499.99 eV/nm², with determinant 1.2554×10⁶. Hence

G_AA = 1.1948×10⁻³, G_AB = 0.6572×10⁻³, G_BB = 1.0281×10⁻³ nm²/eV.

Per V/nm at clamped strain, iron moves by

4.5G_AB + 3.5G_BB = 0.00296 + 0.00360 = 0.00656 nm.

With oxygen pinned, nearly half comes from the force on bismuth, transmitted by the lattice; this division depends on the pinned atom, the sum in α does not. The moment changes by 0.4403×0.00656 = 0.00289 μ_B. One μ_B per V/nm corresponds to μ0μ_B(10⁻⁹ m/V)/Ω = 188.0 ps/m, so the clamped α is 0.543 ps/m.

Strain. Here e = 0, L_A = −56.74 eV/nm, and L_B is negligible. Then

ẽ = 56.74(4.5G_AA + 3.5G_AB) = 0.4356 e nm
h̃ = 0.13384 + 56.74×G_AB×0.4403 = 0.1503 μ_B
Ĉ = 77.394 − 56.74²G_AA = 73.55 eV.

The strain part is 188.0×0.4356×0.1503/73.55 = 0.167 ps/m, and the total is α = 0.710 ps/m. A field of 1 T releases 0.056 nC/cm². An offset current of 1 nA/cm² would collect that charge in 0.06 s.

The full nonlinear model was re-equilibrated at ±0.5 T, and separately at ±0.001 MV/cm. Both slopes are 0.70976 ps/m, equal to the formula at the printed digits; at fixed strain the magnetic slope is 0.54251 ps/m, again equal. These tests hold the antiferromagnetic axis fixed. With a field opposed to the weak moment, a real film could instead rotate that axis.

**9. Signs, limits and a bound**

Reversing polarization at fixed canting sense reverses ζ_B and L. Thus the clamped term changes sign, while in the strain term ẽ changes sign and h̃ does not. The re-equilibrated reversed state gives −0.70976 ps/m.

Changing the sign of w_D reverses θ, ζ and h, and again α. Turning all spins by 180° in the plane at unchanged w_D does the same, because it also reverses the weak moment. Canting sense therefore means here the direction of the weak moment along the field axis, not the sign of w_D alone. If a volume fraction p has one canting sense and 1 − p the other, with equal polarization and independent response, the net coefficient is (2p − 1)α. Equal fractions cancel.

For κ = 0 iron has no magnetic charge, and the strain path alone remains. If λ = 0 too, the spin energy no longer depends on the lattice and α = 0 in this model.

Positivity of the full Hessian gives, by the Cauchy–Schwarz inequality, |α| ≤ (ε0χ_e μ0χ_m)^½ for the responses included. With χ_e = 17.5 and χ_m = 7.68×10⁻⁴ the bound is 387 ps/m. The actual coupling is about 0.2 % of it.

**10. The same example with faulty data**

Add 0.1 eV/nm² to each diagonal element of K, 0.1 e to the oxygen charge and 5 % to ζ_B. The charge sums become 0.1 e and 0.0220 μ_B/nm. For the single normalized translation (1,1,1)/√3, the predicted spurious term is

188.0×0.1×0.0220/(3×0.1) = 1.38 ps/m.

Unprojected inversion returns 2.09 ps/m, almost three times the correct value, although the added stiffness is below 10⁻⁴ of the physical projected eigenvalues. Orthogonal projection returns 0.711 ps/m. The closeness to 0.710 is partly a cancellation: to first order, the magnetic-charge error contributes about +0.0076 ps/m and the oxygen-charge error about −0.0060 ps/m. Pinning Bi, Fe or O gives 0.697, 0.700 or 0.738 ps/m. This spread is a useful warning that the sum rules fail, but not a bound on the error.

**11. Comparison with real films**

The parameters were chosen to resemble BiFeO₃, whose polarization is roughly 90–100 μC/cm² and Néel temperature roughly 640 K; the model's values near these are not predictions. Its piezoelectric coefficient ẽ/Ĉ = 5.9 pm/V is low beside the tens of pm/V typical of films. If that coefficient were 30 pm/V with h̃ and the clamped term held fixed, the strain part would rise to 0.85 ps/m and α to about 1.4 ps/m. The sign of α is set by the canting sense and the polarization direction together. Reversing only one of them reverses α, and equal fractions with opposite α cancel; domains in which both are reversed have the same α and add. In bulk BiFeO₃ the cycloid turns the antiferromagnetic axis through full periods, and equal amounts of both senses reduce the uniform linear effect to zero.

Other omissions can be sized. A bias of 1 MV/cm along P changes α to 0.705 ps/m, or −0.6 %. At 300 K a mean-field spin-5/2 model with Néel temperature 614 K gives sublattice order σ = 0.895. Both exchange energies scale as σ² and the moment as σ; the re-equilibrated α is 0.636 ps/m. Strain also changes σ itself, adding an estimated −0.040 ps/m with the zero-temperature piezoelectric coefficient. Together these give about 0.60 ps/m, 16 % below the ground-state value.

Zero-point motion lowers the spin by about 3 % in linear spin-wave theory for an isotropic simple-cubic antiferromagnet. For classical, independent cells at 300 K and fixed strain, the rms Bi–O fluctuation in the harmonic approximation is 5.6 pm. Averaging bx_A³ over it raises that restoring force by 3⟨δx²⟩/x_A² = 2.9 %. This holds at fixed mean offset. In the full thermal average over such cells, with spins relaxed as at zero temperature, the mean offset shrinks to 55.9 pm and the clamped α rises from 0.543 to 0.558 ps/m, about 3 %; the 0.60 ps/m above does not include this shift. Correlated soft modes could change these estimates. Leakage, breakdown and domain-wall motion are outside the model. The complete values are in the numerical output below.

Values computed for the example and the checks

```
3D network, relative error of projected alpha: 3.7e-16
3D, largest error of two mass-weighted complements: 5.6e-16
3D, their relative spread with net charges: 0.150
Cell volume: 0.062 nm^3
Charges Bi, Fe, O3: 4.5 3.5 -8.0 e
Well a, b: 400.0 eV/nm^2, 130000.0 eV/nm^4
Spring k: 1500.0 eV/nm^2, offset ratio: 0.55
Electrostriction g: 500.0 eV/nm^2, bare C: 200.0 GPa
Bare C times cell volume: 77.395 eV
Exchange, DM energy: 60.0 1.0 meV
Exchange strain factor: 3.0 , DM factor: 200.0 nm^-2
Sublattice moment per Fe: 4.0 mu_B
Equilibrium Bi-O offset: 56.736 pm
Equilibrium Fe-O offset: 31.205 pm
Equilibrium thickness strain: 1.847 %
Canting angle: 10.5388 mrad
Weak moment per Fe: 0.0422 mu_B
Polarization: 94.20 uC/cm2
K_AA, K_AB, K_BB: 1290.700 -825.000 1499.989 eV/nm^2
L_A, L_B, L_O: -56.7365 -0.0008 56.7373 eV/nm
Strain block C after spin elimination: 77.394 eV
Projected stiffness eigenvalues: 1653.12 2278.26 eV/nm^2
Magnetic charges A, B, O: 0.00000 0.44026 -0.44026 mu_B/nm
Bare piezomagnetic force h: 0.13384 mu_B
Relaxed strain block: 73.548 eV
Relaxed stiffness: 190.06 GPa
Relaxed piezoelectric force: 0.43556 e nm
Relaxed piezomagnetic force: 0.15025 mu_B
Piezoelectric d33: 5.922 pm/V
alpha, clamped strain: 0.54251 ps/m
alpha, strain part: 0.16726 ps/m
alpha, total: 0.70976 ps/m
alpha from finite magnetic field: 0.70976 ps/m
alpha from finite electric field: 0.70976 ps/m
alpha at clamped strain from finite field: 0.54251 ps/m
alpha after polarization reversal: -0.70976 ps/m
Charge induced by 1 T: 0.0565 nC/cm2
Lattice electric susceptibility: 17.53
Magnetic susceptibility: 7.677 x 1e-4
Stability bound on |alpha|: 387.0 ps/m
Input errors: acoustic 0.1 eV/nm^2, O charge 0.1 e, Fe magnetic charge 5.0 %
Faulty input, unprojected alpha: 2.0904 ps/m
Faulty input, projected alpha: 0.7112 ps/m
Faulty input, predicted spurious term: 1.3792 ps/m
Faulty input, pinned Bi, Fe, O: 0.6965 0.6998 0.7377 ps/m
alpha at +1 MV/cm bias: 0.7052 ps/m
Mean-field Neel temperature: 614 K
Sublattice order at 300 K: 0.8951
alpha at 300 K, spin order reduced: 0.6363 ps/m
Extra alpha, strain-driven moment length, 300 K: -0.0401 ps/m
Zero-point spin reduction: 3.1 %
Thermal rms Bi-O offset, independent cells, 300 K: 5.56 pm
Three times its variance over squared offset: 2.9 %
```
